# Longitudinal Field of the Landau–Lifshitz–Bloch Equation from Mean-Field Free Energy: test program

```python
"""
Result under test: below the Curie temperature the mean-field longitudinal
field of the Landau-Lifshitz-Bloch (LLB) equation is
    H_par(m) = (1 - m^2/m_e^2) m / (2 chi),
the leading expansion of -(1/mu) df/dm about equilibrium, where
    f(m) = -J0 m^2/2 + kT [m xi - ln Z(xi)],  m = d ln Z/d xi,
    Z(xi) = sum over M of exp(M xi/S).
m: reduced magnetization, m_e: its zero-field equilibrium value,
chi = dm/dH at zero field (1/kOe), mu: moment per spin, J0: exchange energy.
Energies are in meV, fields in kOe, temperatures in K.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc

# Rough typical inputs in the regime of bulk CrI3
S, g, Tc, T = 1.5, 2.0, 60.0, 54.0
H_aniso, volume_nm3, neighbours, cell_nm = 30.0, 0.13, 3, 10.0

kB = pc["Boltzmann constant in eV/K"][0] * 1e3            # meV/K
muB = pc["Bohr magneton in eV/T"][0] * 1e3 / 10.0         # meV/kOe
mu = g * S * muB
levels = np.arange(-S, S + 0.5, 1.0)
J0 = 3 * S / (S + 1) * kB * Tc


def occupations(xi, dq=0.0):
    logw = xi * levels / S + dq * levels**2
    w = np.exp(logw - logw.max())
    return w / w.sum()


def cumulants(xi, dq=0.0):
    p = occupations(xi, dq)
    s = levels / S
    mean = p @ s
    return mean, p @ (s - mean)**2, p @ (s - mean)**3


def log_z(xi):
    return np.log(np.exp(xi * levels / S).sum())


def xi_of(m):
    return brentq(lambda x: cumulants(x)[0] - m, -60, 60, xtol=1e-14)


def equilibrium(temp, H=0.0, coupling=J0, D=0.0):
    """Ordered-branch solution: magnetization, xi, chi from the formula."""
    b = 1 / (kB * temp)
    xi = brentq(lambda x: cumulants(x, b * D)[0] - (x - b * mu * H) / (b * coupling),
                1e-3, b * coupling + b * mu * abs(H) + 1.0, xtol=1e-14)
    mean, var, _ = cumulants(xi, b * D)
    return mean, xi, b * mu * var / (1 - b * coupling * var)


def field_exact(m, temp):
    return (J0 * m - kB * temp * xi_of(m)) / mu


def field_llb(m, me, chi):
    return (1 - m**2 / me**2) * m / (2 * chi)


kT = kB * T
beta = 1 / kT
me, xie, chi = equilibrium(T)
_, B1, B2 = cumulants(xie)

# Susceptibility from its definition
dH = 0.01
chi_fd = (equilibrium(T, dH)[0] - equilibrium(T, -dH)[0]) / (2 * dH)
assert abs(chi_fd / chi - 1) < 1e-5


# Curvatures of the constrained and of the auxiliary-field functional
def f_constrained(m):
    x = xi_of(m)
    return -J0 * m**2 / 2 + kT * (m * x - log_z(x))


def f_auxiliary(m):
    return J0 * m**2 / 2 - kT * log_z(beta * J0 * m)


def second_difference(func, x, h=1e-3):
    return (func(x + h) - 2 * func(x) + func(x - h)) / h**2


curv = second_difference(f_constrained, me)
curv_aux = second_difference(f_auxiliary, me)
aux_factor = beta * J0 * B1
assert abs(curv * chi_fd / mu - 1) < 1e-4
assert abs(curv_aux / curv / aux_factor - 1) < 1e-4


# Exact counting of states for N spins with infinite-range coupling
def counting(N):
    dist = occupations(xie)
    n = 1
    while n < N:
        dist = np.convolve(dist, dist)
        n *= 2
    total = np.arange(dist.size) - N * S
    m = total / (N * S)
    j = int(np.argmin(abs(m - 0.8 * me)))
    xi_count = xie - S * (np.log(dist[j + 1]) - np.log(dist[j]))
    m_mid = (total[j] + 0.5) / (N * S)
    H_count = (J0 * m_mid - kT * xi_count) / mu
    keep = (m > 0) & (dist > 0)
    x = m[keep]
    logw = np.log(dist[keep]) + beta * J0 * N * (x - me)**2 / 2
    w = np.exp(logw - logw.max())
    w /= w.sum()
    variance = w @ x**2 - (w @ x)**2
    return m_mid, H_count, variance / (kT * chi / (mu * N))


_, _, var_ratio_small = counting(2048)
m_count, H_count, var_ratio = counting(4096)
assert abs(H_count / field_exact(m_count, T) - 1) < 0.01
assert abs(var_ratio - 1) < 0.05
assert abs(var_ratio - 1) < abs(var_ratio_small - 1)

# Leading correction to the LLB field
f2 = mu / chi
f3 = -kT * B2 / B1**3
kappa = (me * f3 / f2 - 3) / 4
estimates = []
for du in (-0.01, 0.01):
    m = me * np.sqrt(1 + du)
    estimates.append((field_exact(m, T) / field_llb(m, me, chi) - 1) / du)
kappa_num = np.mean(estimates)
assert abs(kappa_num - kappa) < 2e-4

# Small-m field: the LLB form must become right as T approaches Tc
slope_ratio = {}
for t in (0.9, 0.99, 0.999):
    a, _, c = equilibrium(t * Tc)
    slope_ratio[t] = field_exact(0.01 * a, t * Tc) / field_llb(0.01 * a, a, c)
dev = [abs(r - 1) for r in slope_ratio.values()]
assert dev[0] > dev[1] > dev[2] and dev[2] < 0.01


# Relaxation: full linearized master equation against chi/L (bath rate w = 1)
def relaxation(temp):
    b = 1 / (kB * temp)
    a, x, c = equilibrium(temp)
    ladder = S * (S + 1) - levels[:-1] * (levels[:-1] + 1)

    def rate(p):
        y = b * J0 * (p @ levels) / S
        flow = ladder * (p[:-1] * np.exp(y / (2 * S)) - p[1:] * np.exp(-y / (2 * S)))
        out = np.zeros_like(p)
        out[:-1] -= flow
        out[1:] += flow
        return out

    p0 = occupations(x)
    h = 1e-6
    jac = np.array([(rate(p0 + h * u) - rate(p0 - h * u)) / (2 * h)
                    for u in np.eye(p0.size)]).T
    slow = np.sort(-np.linalg.eigvals(jac).real)[1]
    L = b * mu * a / (S * np.sinh(x / (2 * S)))
    return L, c / L, slow * c / L


L, tau, rate_ratio = relaxation(T)
_, tau99, rate_ratio99 = relaxation(0.99 * Tc)
assert 0.9 < rate_ratio <= 1 + 1e-6 and rate_ratio99 <= 1 + 1e-6
assert 1 - rate_ratio99 < 0.3 * (1 - rate_ratio)
assert abs(rate_ratio - 1) < 0.5 * abs(rate_ratio - aux_factor)

# Response to an applied field: exact mean field, linear law, LLB cubic
H_app = 10.0
dm_exact = equilibrium(T, H_app)[0] - me
dm_linear = chi * H_app
dm_llb = brentq(lambda m: H_app + field_llb(m, me, chi), me, 2.0) - me
assert abs(dm_llb - dm_exact) < abs(dm_linear - dm_exact)

# Self-consistent pair cluster, H = -J S1.S2: a crude model of the neglected
# correlations. It fails to saturate (m_e -> 0.75 as T -> 0), so its chi does not
# measure their effect: the same construction with Ising coupling does saturate
# and gives 1/(2 chi) of about 70 kOe at 54 K, close to mean field.
pair = np.array([(s, q) for s in range(int(2 * S) + 1) for q in range(-s, s + 1)], float)
casimir = pair[:, 0] * (pair[:, 0] + 1)


def pair_average(values, bJ, bh):
    logw = bJ * casimir / 2 + bh * pair[:, 1]
    w = np.exp(logw - logw.max())
    return w @ values / w.sum()


z = neighbours
target = 2 * S * (S + 1) * z / (z - 1)
bJc = brentq(lambda x: pair_average(casimir, x, 0.0) - target, 1e-3, 20)
tc_ratio = (1 / bJc) / (z * S * (S + 1) / 3)
bJ = bJc * Tc / T                       # exchange rescaled to the same Tc


def pair_mismatch(y, bh):
    single = cumulants(S * (z * y + bh))[0]
    return pair_average(pair[:, 1], bJ, (z - 1) * y + bh) / (2 * S) - single


y0 = brentq(pair_mismatch, 0.05 * bJ, 2 * S * bJ, args=(0.0,), xtol=1e-14)


def pair_m(H):
    bh = beta * g * muB * H
    y = brentq(pair_mismatch, 0.5 * y0, 2 * S * bJ, args=(bh,), xtol=1e-14)
    return cumulants(S * (z * y + bh))[0]


me_pair = pair_m(0.0)
chi_pair = (pair_m(dH) - pair_m(-dH)) / (2 * dH)

# Neglected single-ion anisotropy -D M^2, with the same Tc
D = g * muB * H_aniso / (2 * S - 1)
J_D = kB * Tc / cumulants(0.0, D / (kB * Tc))[1]
me_D, _, chi_D = equilibrium(T, coupling=J_D, D=D)

# Demagnetizing field of a perpendicular film, and noise of a finite cell
Ms = g * S * pc["Bohr magneton"][0] * 1e3 / (volume_nm3 * 1e-21)   # emu/cm3
H_demag = 4 * np.pi * Ms * me / 1e3
N_cell = cell_nm**3 / volume_nm3
noise = np.sqrt(kT * chi / (mu * N_cell))

print(f"Inputs (rough): Tc = {Tc:.0f} K, T = {T:.0f} K, S = {S}, g = {g:.0f}")
print(f"Moment mu = {mu/muB:.1f} Bohr magnetons = {mu:.5f} meV/kOe")
print(f"Exchange energy J0 = {J0:.4f} meV; kT = {kT:.4f} meV")
print(f"Exchange field J0/mu = {J0/mu:.1f} kOe")
print(f"Equilibrium m_e = {me:.5f}; xi_e = {xie:.5f}")
print(f"B' = {B1:.5f}; B'' = {B2:.5f} (at xi_e)")
print(f"chi formula = {chi:.6f} 1/kOe; from definition = {chi_fd:.6f} 1/kOe")
print(f"Field scale 1/(2 chi) = {1/(2*chi):.3f} kOe = {1/(20*chi):.4f} T")
print(f"Curvature f'' = {curv:.5f} meV; mu/chi = {f2:.5f} meV")
print(f"Auxiliary/constrained curvature: {curv_aux/curv:.5f}; beta J0 B' = {aux_factor:.5f}")
print(f"kappa formula = {kappa:.5f}; from exact field = {kappa_num:.5f}")
for r in (0.5, 0.8, 0.9, 0.95, 1.05, 1.1):
    he, hl = field_exact(r * me, T), field_llb(r * me, me, chi)
    print(f"m/m_e = {r:.2f}: exact {he:.4f} kOe, LLB {hl:.4f} kOe, "
          f"LLB with kappa {hl*(1+kappa*(r*r-1)):.4f} kOe")
for t, r in slope_ratio.items():
    print(f"T/Tc = {t}: exact/LLB field at m = 0.01 m_e: {r:.5f}")
print(f"Counting, N = 4096, m = {m_count:.5f}: H = {H_count:.4f} kOe; "
      f"mean field {field_exact(m_count, T):.4f} kOe")
print(f"Counted variance/formula: N=2048 {var_ratio_small:.4f}, N=4096 {var_ratio:.4f}")
print(f"Shift of that ratio from N=2048 to 4096: {var_ratio-var_ratio_small:.4f}")
print(f"L/w = {L:.6f} 1/kOe; tau = {tau:.4f} /w at {T:.0f} K")
print(f"tau at 0.99 Tc = {tau99:.4f} /w")
print(f"Master-equation rate/(L/chi): 0.90 Tc {rate_ratio:.5f}, 0.99 Tc {rate_ratio99:.5f}")
print(f"Applied field {H_app:.0f} kOe: rise of m exact {dm_exact:.5f}, "
      f"LLB {dm_llb:.5f}, linear {dm_linear:.5f}")
print("Neglected effects (the pair cluster fails to saturate; its chi is no estimate):")
print(f"Pair cluster, {z} neighbours: Tc/Tc(mean field) at equal exchange = {tc_ratio:.4f}")
print(f"Pair cluster at equal Tc: m_e = {me_pair:.4f}, chi = {chi_pair:.6f} 1/kOe")
print(f"Pair cluster at equal Tc: 1/(2 chi) = {1/(2*chi_pair):.2f} kOe")
print(f"Anisotropy field (rough) {H_aniso:.0f} kOe: D = {D:.4f} meV")
print(f"With D at equal Tc: m_e = {me_D:.4f}, 1/(2 chi) = {1/(2*chi_D):.2f} kOe")
print(f"Volume per spin (rough) {volume_nm3} nm3: saturation M = {Ms:.0f} emu/cm3")
print(f"Film demagnetizing field = {H_demag:.3f} kOe; chi times it = {chi*H_demag:.5f}")
print(f"Cube of {cell_nm:.0f} nm: {N_cell:.0f} spins, rms noise of m = {noise:.5f}")
print("tests ok")
```

Running it gives:

```
Inputs (rough): Tc = 60 K, T = 54 K, S = 1.5, g = 2
Moment mu = 3.0 Bohr magnetons = 0.01737 meV/kOe
Exchange energy J0 = 9.3067 meV; kT = 4.6534 meV
Exchange field J0/mu = 535.9 kOe
Equilibrium m_e = 0.47880; xi_e = 0.95761
B' = 0.40368; B'' = -0.24859 (at xi_e)
chi formula = 0.007820 1/kOe; from definition = 0.007820 1/kOe
Field scale 1/(2 chi) = 63.940 kOe = 6.3940 T
Curvature f'' = 2.22065 meV; mu/chi = 2.22064 meV
Auxiliary/constrained curvature: 0.80736; beta J0 B' = 0.80736
kappa formula = 0.19791; from exact field = 0.19791
m/m_e = 0.50: exact 10.0213 kOe, LLB 11.4804 kOe, LLB with kappa 9.7764 kOe
m/m_e = 0.80: exact 8.2358 kOe, LLB 8.8170 kOe, LLB with kappa 8.1888 kOe
m/m_e = 0.90: exact 5.0463 kOe, LLB 5.2351 kOe, LLB with kappa 5.0382 kOe
m/m_e = 0.95: exact 2.7821 kOe, LLB 2.8357 kOe, LLB with kappa 2.7809 kOe
m/m_e = 1.05: exact -3.3633 kOe, LLB -3.2949 kOe, LLB with kappa -3.3617 kOe
m/m_e = 1.10: exact -7.3805 kOe, LLB -7.0719 kOe, LLB with kappa -7.3658 kOe
T/Tc = 0.9: exact/LLB field at m = 0.01 m_e: 0.83822
T/Tc = 0.99: exact/LLB field at m = 0.01 m_e: 0.98353
T/Tc = 0.999: exact/LLB field at m = 0.01 m_e: 0.99835
Counting, N = 4096, m = 0.38306: H = 8.2711 kOe; mean field 8.2351 kOe
Counted variance/formula: N=2048 1.0452, N=4096 1.0214
Shift of that ratio from N=2048 to 4096: -0.0238
L/w = 0.003669 1/kOe; tau = 2.1313 /w at 54 K
tau at 0.99 Tc = 24.6248 /w
Master-equation rate/(L/chi): 0.90 Tc 0.97609, 0.99 Tc 0.99764
Applied field 10 kOe: rise of m exact 0.06155, LLB 0.06456, linear 0.07820
Neglected effects (the pair cluster fails to saturate; its chi is no estimate):
Pair cluster, 3 neighbours: Tc/Tc(mean field) at equal exchange = 0.4177
Pair cluster at equal Tc: m_e = 0.4193, chi = 0.030844 1/kOe
Pair cluster at equal Tc: 1/(2 chi) = 16.21 kOe
Anisotropy field (rough) 30 kOe: D = 0.1737 meV
With D at equal Tc: m_e = 0.4849, 1/(2 chi) = 64.27 kOe
Volume per spin (rough) 0.13 nm3: saturation M = 214 emu/cm3
Film demagnetizing field = 1.288 kOe; chi times it = 0.01007
Cube of 10 nm: 7692 spins, rms noise of m = 0.01651
tests ok
```
